# Triple Coalescence and the Convergence of Variational Bases for Helium: test program

```python
"""Helium ground state: how basis sets represent the triple coalescence.

Result under test: psi contains c*psi(0)*(r1.r2)*ln R near R=0, with
c=-2Z(pi-2)/(3pi). With negative powers of s allowed, integer powers
therefore give an energy error falling as (highest power)^-8. Excluding
negative powers gives the same exponent but a larger error, which comes
mostly from that exclusion. Half-integer powers and logarithms converge
much faster radially.
Symbols: s=r1+r2, t=r2-r1, u=r12, p=u/s, tau=t/s, R^2=r1^2+r2^2.
Each basis function is s^k (ln s)^j exp(-kappa s) p^n tau^e, e even.
Hartree atomic units; fixed point nucleus, no relativity.
"""
from functools import lru_cache
from math import comb, log, pi
import numpy as np
from mpmath import mp, mpf
from scipy.linalg import cho_factor, cho_solve

mp.dps = 120
Z = 2


# ---------- high-precision radial integrals ----------
@lru_cache(maxsize=None)
def cumulant(h, r, kappa):
    value = mp.psi(r, mpf(h) / 2 + 1)
    return value - mp.log(2 * mpf(kappa)) if r == 0 else value


@lru_cache(maxsize=None)
def moment(h, j, kappa):
    """Integral of s^(h/2) (ln s)^j exp(-2 kappa s) over s>0."""
    if j == 0:
        q = mpf(h) / 2 + 1
        return mp.gamma(q) / (2 * mpf(kappa)) ** q
    return sum(comb(j - 1, i) * cumulant(h, i, kappa)
               * moment(h, j - 1 - i, kappa) for i in range(j))


def slope_terms(h, j, kappa):
    terms = [(h / 2, h - 2, j), (j, h - 2, j - 1), (-kappa, h, j)]
    return [term for term in terms if term[0] != 0]


def bracket(left, right, weight, kappa):
    return sum((a * b * moment(h + g + 2 * weight, i + j, kappa)
                for a, h, i in left for b, g, j in right), mpf(0))


def table(left, right, weight, kappa):
    return np.array([[bracket(a, b, weight, kappa) for b in right]
                     for a in left], dtype=object)


def cholesky(gram):
    n = len(gram)
    low = np.full((n, n), mpf(0), dtype=object)
    for j in range(n):
        v = gram[j:, j] - low[j:, :j + 1].dot(low[j, :j + 1])
        low[j:, j] = v / mp.sqrt(v[0])
    return low


def orthonormalise(gram, matrices):
    """Sequential orthonormalisation; leading blocks keep their span."""
    n = len(gram)
    low = cholesky(gram)
    inv = np.full((n, n), mpf(0), dtype=object)
    for i in range(n):
        row = -low[i, :i + 1].dot(inv[:i + 1])
        row[i] = row[i] + 1
        inv[i] = row / low[i, i]
    result = {"inv": inv.astype(float), "low": low.astype(float)}
    for name, m in matrices.items():
        y = np.array([inv[i, :i + 1].dot(m[:i + 1]) for i in range(n)],
                     dtype=object)
        cols = [y[:, :i + 1].dot(inv[i, :i + 1]) for i in range(n)]
        result[name] = np.array(cols, dtype=object).T.astype(float)
    return result


def radial(functions, kappa):
    """functions: list of (twice the power of s, power of ln s)."""
    val = [[(1, h, j)] for h, j in functions]
    der = [slope_terms(h, j, kappa) for h, j in functions]
    return orthonormalise(table(val, val, 5, kappa), {
        "A": table(der, der, 5, kappa), "B": table(der, val, 4, kappa),
        "C": table(val, val, 3, kappa), "V": table(val, val, 4, kappa)})


# ---------- angular polynomials on 0<tau<p<1 ----------
MAX_DEGREE = 10
powers = sorted([(n, e) for e in range(0, MAX_DEGREE + 1, 2)
                 for n in range(MAX_DEGREE - e + 1)],
                key=lambda x: (x[0] + x[1], x[1]))
degree = np.array([n + e for n, e in powers])


@lru_cache(maxsize=None)
def area(i, j):
    return mpf(1) / ((j + 1) * (i + j + 2))


def angular_elements(g, f):
    (n, e), (m, k) = g, f
    a, b, d, c = n + m, e + k, n + e, m + k
    w = area(a + 1, b) - area(a + 1, b + 2)
    cross = area(a + 1, b) - area(a - 1, b + 2)
    first = -c * w + m * cross
    second = (d * c * w - (d * m + n * c) * cross
              + e * k * (area(a + 1, b - 2) - area(a + 1, b))
              + n * m * (area(a - 1, b) - area(a - 1, b + 2))
              + (e * m + n * k) * (area(a - 1, b) - area(a + 1, b)))
    potential = -4 * Z * area(a + 1, b) + area(a, b) - area(a, b + 2)
    return w, first, second, potential


elements = [[angular_elements(g, f) for f in powers] for g in powers]
raw = [np.array([[x[q] for x in row] for row in elements], dtype=object)
       for q in range(4)]
ang = orthonormalise(raw[0], {"B": raw[1], "C": raw[2], "V": raw[3]})


def hamiltonian(rad, nr, na):
    r = {x: rad[x][:nr, :nr] for x in "ABCV"}
    a = {x: ang[x][:na, :na] for x in "BCV"}
    mixed = np.kron(r["B"], a["B"])
    h = (np.kron(r["A"], np.eye(na)) + mixed + mixed.T
         + np.kron(r["C"], a["C"]) + np.kron(r["V"], a["V"]))
    return (h + h.T) / 2


def ground(h):
    """Scaled inverse iteration, then a Rayleigh quotient."""
    shift = -2.91
    scale = 1 / np.sqrt(np.diag(h) - shift)
    shifted = h - shift * np.eye(len(h))
    factor = cho_factor(shifted * np.outer(scale, scale))
    x = np.zeros(len(h))
    x[0] = 1
    for _ in range(14):
        x = scale * cho_solve(factor, scale * x)
        x /= np.linalg.norm(x)
    return x @ (h @ x) / (x @ x), x


def tensor_energy(rad, nr, na):
    return ground(hamiltonian(rad, nr, na))[0]


def hylleraas_energy(top, kappa, na):
    rad = radial([(2 * k, 0) for k in range(top, -1, -1)], kappa)
    h = hamiltonian(rad, top + 1, na)
    keep = [i * na + j for i in range(top + 1) for j in range(na)
            if degree[j] <= top - i]
    return ground(h[np.ix_(keep, keep)])[0]


# ---------- logarithmic coefficient by hyperspherical quadrature ----------
x, wx = np.polynomial.legendre.leggauss(40)
alpha = (x + 1) * pi / 8
r1, r2 = np.sin(alpha)[:, None], np.cos(alpha)[:, None]
u = r2 + r1 * x[None, :]
weight = (wx * pi / 8)[:, None] * wx[None, :] * r1 * r1 * r2 * u
dot = (1 - u * u) / 2
source = (-Z / r1 - Z / r2 + 1 / u) * (-Z * (r1 + r2) + u / 2)
c_quad = np.sum(weight * source * dot) / np.sum(weight * dot**2) / 4
c_formula = -2 * Z * (pi - 2) / (3 * pi)
assert abs(c_quad - c_formula) < 1e-10
print(f"log coefficient c, quadrature: {c_quad:.8f} bohr^-2")
print(f"log coefficient c, formula: {c_formula:.8f} bohr^-2")

# ---------- radial approximation errors in the energy norm ----------


def distances(basis, target, kappa):
    functions = basis + [target]
    val = [[(1, h, j)] for h, j in functions]
    der = [slope_terms(h, j, kappa) for h, j in functions]
    gram = (table(der, der, 5, kappa)
            + mpf(kappa)**2 * table(val, val, 5, kappa))
    row = cholesky(gram)[-1]
    left, result = gram[-1, -1], []
    for entry in row[:-1]:
        left = left - entry**2
        result.append(left / gram[-1, -1])
    return result, gram[-1, -1]


integer64 = [(2 * k, 0) for k in range(64)]
half64 = [(k, 0) for k in range(64)]
log64 = ([(0, 0), (2, 0)]
         + [(2 * k, j) for k in range(2, 33) for j in (0, 1)])
dist_int, norm_int = distances(integer64, (4, 1), 1.0)
dist_half, _ = distances(half64, (4, 1), 1.0)
dist_log, _ = distances(log64, (8, 2), 1.0)
n = np.arange(21, 20000, dtype=float)
tail = np.sum((2 * n + 5) * 2.0**-9 * (1440 / (n * (n - 1) * (n - 2)))**2
              / ((n + 1) * (n + 2) * (n + 3) * (n + 4)))
direct = float(dist_int[20] * norm_int)
assert abs(direct / tail - 1) < 1e-9
rates = [float(mp.log(d[31] / d[63], 2))
         for d in (dist_int, dist_half, dist_log)]
assert abs(rates[0] - 8) < 0.5
assert abs(rates[1] - 24) < 5      # finite-size shift of the exponent
assert rates[2] > 20
print(f"radial tail above s^20, projection: {direct:.6e} (model norm)")
print(f"radial tail above s^20, Laguerre sum: {tail:.6e} (model norm)")
print("radial exponents from 32 to 64 functions (dimensionless):")
print(f"  s^2 ln s by integer powers: {rates[0]:.2f}")
print(f"  s^2 ln s by half-integer powers: {rates[1]:.2f}")
print(f"  s^4 ln^2 s by powers and single logs: {rates[2]:.2f}")
for size in (12, 20, 32):
    print(f"  relative squared error, {size} functions: integer "
          f"{float(dist_int[size-1]):.2e}, half "
          f"{float(dist_half[size-1]):.2e}")

# ---------- check the Hamiltonian with Cartesian gradients ----------
slow = radial([(2 * k, 0) for k in range(41)], 1.0)
NA = int(np.sum(degree <= 4))
coef = np.zeros((3, NA))
coef[0, powers.index((0, 0))] = 1
coef[1, powers.index((1, 0))] = 0.3
coef[2, powers.index((0, 2))] = 0.1
vector = (slow["low"][:3, :3].T @ coef @ ang["low"][:NA, :NA]).ravel()
matrix_energy = (vector @ hamiltonian(slow, 3, NA) @ vector
                 / (vector @ vector))
xs, ws = np.polynomial.laguerre.laggauss(20)
xq, wq = np.polynomial.legendre.leggauss(12)
xq, wq = (xq + 1) / 2, wq / 2
S, P, Q = np.meshgrid(xs / 2, xq, xq, indexing="ij")
W = ws[:, None, None] * wq[None, :, None] * wq[None, None, :]
U, T = S * P, S * P * Q
a, b = (S - T) / 2, (S + T) / 2
cosine = np.clip((a * a + b * b - U * U) / (2 * a * b), -1, 1)
zero = np.zeros_like(S)
position = np.array([zero, zero, a, b * np.sqrt(1 - cosine**2),
                     zero, b * cosine])


def trial(y):
    d1 = np.sqrt(np.sum(y[:3]**2, axis=0))
    d2 = np.sqrt(np.sum(y[3:]**2, axis=0))
    d12 = np.sqrt(np.sum((y[:3] - y[3:])**2, axis=0))
    return np.exp(-d1 - d2) * (1 + 0.3 * d12 + 0.1 * (d1 - d2)**2)


kinetic = zero.copy()
for axis in range(6):
    step = np.zeros((6, 1, 1, 1))
    step[axis] = 1e-5
    kinetic += ((trial(position + step) - trial(position - step))
                / 2e-5)**2 / 2
volume = W * np.exp(2 * S) * U * (S * S - T * T) * S * S * P
density = trial(position)**2
grid_energy = (np.sum(volume * (kinetic + density
                               * (-Z / a - Z / b + 1 / U)))
               / np.sum(volume * density))
assert abs(grid_energy - matrix_energy) < 1e-5  # finite differences
print(f"trial energy, matrices: {matrix_energy:.8f} hartree")
print(f"trial energy, Cartesian gradients: {grid_energy:.8f} hartree")

# ---------- four families in one fixed angular space ----------
K = 1.75
kin = radial([(2 * k, 0) for k in range(20)], K)
half = radial(half64[:24], K)
logs = radial(log64[:24], K)
limit_half = tensor_energy(half, 24, NA)
limit_log = tensor_energy(logs, 24, NA)
limit = min(limit_half, limit_log)
assert abs(limit_half - limit_log) < 1e-10
print(f"common angular functions: {NA}; kappa = {K} bohr^-1")
print(f"fixed-angular limit: {limit:.12f} hartree")
print(f"half/log limit difference: {abs(limit_half-limit_log):.1e} hartree")
print("fixed-angular errors in hartree; n = radial functions")
print("  n  Hylleraas  Kinoshita  half-integer  logarithmic")
for size in (8, 12, 16, 20):
    errors = [hylleraas_energy(size - 1, K, NA) - limit]
    errors += [tensor_energy(r, size, NA) - limit
               for r in (kin, half, logs)]
    print(f" {size:2d}  " + "  ".join(f"{e:.2e}" for e in errors))
assert errors[1] < errors[0]
assert errors[2] < errors[1] / 3 and errors[3] < errors[1] / 3

# Exponents for the actual helium energies, at kappa=1.
e24, e28, e36, e40 = [tensor_energy(slow, k + 1, NA)
                      for k in (24, 28, 36, 40)]
rate_k = log((e24 - e28) / (e36 - e40)) / log(38.67 / 26.67) - 1
h20, h30 = [hylleraas_energy(k, 1.0, NA) - limit for k in (20, 30)]
rate_h = log(h20 / h30) / log(30.67 / 20.67)
assert abs(rate_k - 8) < 1.2   # corrections of relative order 1/power
assert abs(rate_h - 8) < 2.0   # lower powers, larger corrections
print(f"helium exponent, Kinoshita, powers 24-40: {rate_k:.2f}")
print(f"helium exponent, Hylleraas, powers 20-30: {rate_h:.2f}")

# ---------- add one singular function, with an angular control ----------
one = radial([(2 * k, 0) for k in range(21)] + [(4, 1)], 1.0)
big = hamiltonian(one, 22, NA)
poly = np.zeros(NA)
for key, value in (((0, 0), 0.25), ((0, 2), 0.25), ((2, 0), -0.5)):
    poly[powers.index(key)] = value
fock_angle = poly @ ang["low"][:NA, :NA]
constant = np.eye(NA)[0]


def augmented_error(angle):
    transform = np.zeros((22 * NA, 21 * NA + 1))
    transform[:21 * NA, :21 * NA] = np.eye(21 * NA)
    transform[21 * NA:, -1] = angle / np.linalg.norm(angle)
    return ground(transform.T @ big @ transform)[0] - limit


base_error = tensor_energy(one, 21, NA) - limit
fock_error = augmented_error(fock_angle)
control_error = augmented_error(constant)
assert fock_error < base_error / 4
assert fock_error < control_error / 2
print("Kinoshita error through s^20, kappa = 1 bohr^-1, in hartree:")
print(f"  no logarithm: {base_error:.3e}")
print(f"  plus r1.r2 ln s: {fock_error:.3e}")
print(f"  plus s^2 ln s, constant angle: {control_error:.3e}")

# The coefficient in a variational wavefunction, not imposed beforehand.
last_log = radial([(2 * k, 0) for k in range(13)]
                  + [(2 * k, 1) for k in range(10, 1, -1)], K)
wave = ground(hamiltonian(last_log, 22, NA))[1].reshape(22, NA)
origin = last_log["inv"][:, 0] @ wave[:, 0] * ang["inv"][0, 0]
log_part = wave[-1] * last_log["inv"][-1, -1]
c_wave = log_part @ fock_angle / (fock_angle @ fock_angle) / origin
assert abs(c_wave / c_formula - 1) < 0.1
print(f"log coefficient from wavefunction: {c_wave:.5f} bohr^-2")

# ---------- angular convergence and equal-size comparison ----------
full_log = tensor_energy(logs, 20, len(powers))
full_half = tensor_energy(half, 20, len(powers))
reference = min(full_log, full_half)
print(f"reference energy, 720 functions: {reference:.12f} hartree")
print(f"half/log reference difference: {abs(full_log-full_half):.1e} hartree")
angular_errors = []
for top in (4, 6, 8):
    error = tensor_energy(logs, 20, int(np.sum(degree <= top))) - reference
    angular_errors.append(error)
    print(f"  angular degree {top}: error {error:.2e} hartree")
assert angular_errors[1] < angular_errors[0] / 3
assert angular_errors[2] < angular_errors[1] / 3
print("equal-size errors in hartree, kappa = 1.75 bohr^-1")
print("  bound  size  Hylleraas  Kinoshita  half-integer  logarithmic")
for bound in (4, 6, 8, 10):
    na = int(np.sum(degree <= bound))
    keep = [i * na + j for i in range(bound + 1) for j in range(na)
            if i + degree[j] <= bound]
    errors = [hylleraas_energy(bound, K, na) - reference]
    for family in (kin, half, logs):
        h = hamiltonian(family, bound + 1, na)
        errors.append(ground(h[np.ix_(keep, keep)])[0] - reference)
    assert min(errors) > -1e-11
    print(f"  {bound:2d}  {len(keep):3d}  "
          + "  ".join(f"{e:.2e}" for e in errors))

print("all assertions hold")
```

Output:

```
log coefficient c, quadrature: -0.48450697 bohr^-2
log coefficient c, formula: -0.48450697 bohr^-2
radial tail above s^20, projection: 3.113868e-08 (model norm)
radial tail above s^20, Laguerre sum: 3.113868e-08 (model norm)
radial exponents from 32 to 64 functions (dimensionless):
  s^2 ln s by integer powers: 8.07
  s^2 ln s by half-integer powers: 22.62
  s^4 ln^2 s by powers and single logs: 33.45
  relative squared error, 12 functions: integer 2.77e-09, half 2.47e-15
  relative squared error, 20 functions: integer 4.06e-11, half 4.03e-20
  relative squared error, 32 functions: integer 8.85e-13, half 1.30e-24
trial energy, matrices: -2.28247788 hartree
trial energy, Cartesian gradients: -2.28247788 hartree
common angular functions: 9; kappa = 1.75 bohr^-1
fixed-angular limit: -2.903723954216 hartree
half/log limit difference: 8.9e-16 hartree
fixed-angular errors in hartree; n = radial functions
  n  Hylleraas  Kinoshita  half-integer  logarithmic
  8  1.64e-06  1.46e-08  3.77e-10  3.33e-11
 12  1.15e-07  8.04e-10  2.66e-15  2.22e-15
 16  1.60e-08  9.65e-11  0.00e+00  0.00e+00
 20  3.32e-09  1.81e-11  -4.44e-16  8.88e-16
helium exponent, Kinoshita, powers 24-40: 8.05
helium exponent, Hylleraas, powers 20-30: 7.17
Kinoshita error through s^20, kappa = 1 bohr^-1, in hartree:
  no logarithm: 1.702e-09
  plus r1.r2 ln s: 9.443e-12
  plus s^2 ln s, constant angle: 1.702e-09
log coefficient from wavefunction: -0.48448 bohr^-2
reference energy, 720 functions: -2.903724377034 hartree
half/log reference difference: 4.4e-16 hartree
  angular degree 4: error 4.23e-07 hartree
  angular degree 6: error 2.48e-09 hartree
  angular degree 8: error 1.88e-11 hartree
equal-size errors in hartree, kappa = 1.75 bohr^-1
  bound  size  Hylleraas  Kinoshita  half-integer  logarithmic
   4   22  2.89e-05  1.26e-05  1.50e-04  1.09e-05
   6   50  3.93e-06  8.19e-07  1.79e-06  7.26e-07
   8   95  8.04e-07  2.13e-08  9.54e-08  1.43e-08
  10  161  2.16e-07  3.52e-09  1.62e-09  2.22e-10
all assertions hold
```
